# Metal shifts by one or two carbons on an eta-1 cyclopentadienyl ring: test program

```python
"""Exchange of ring positions in an eta-1 cyclopentadienyl ligand.

Result under test: metal jumps by one carbon (1,2 shift) and by two carbons
(1,3 shift), each at rate k per direction, give five-site exchange matrices
with the same eigenvalues 0, -k(5-sqrt5)/2 (twice), -k(5+sqrt5)/2 (twice),
while the site patterns cos(2 pi p/5) and cos(4 pi p/5) trade decay rates.

Symbols: p = position of a nucleus counted from the metal-bearing carbon;
p=0 is site A, p=1,4 are site B, p=2,3 are site C; step = 1 or 2 is the
jump length; k = rate of one directed jump; M = magnetisation per position.
"""
from math import comb, exp, factorial, log, pi, sqrt
import numpy as np
import sympy as sp
from scipy.linalg import expm
from scipy import constants as const


def exchange_from_moves(step, n=5):
    """Count moves of each nucleus for every metal location; unit jump rate."""
    matrices = []
    for metal in range(n):
        rates = np.zeros((n, n))
        for nucleus in range(n):
            old = (nucleus - metal) % n
            for move in (step, -step):
                new = (nucleus - metal - move) % n
                rates[new, old] += 1
                rates[old, old] -= 1
        matrices.append(rates)
    # A closed equation exists only if the metal location does not matter.
    assert all(np.array_equal(m, matrices[0]) for m in matrices)
    return matrices[0]


def occupation_by_hops(step, k, t):
    """Sum over explicit jump histories for a nucleus starting at p=0."""
    occ = np.zeros(5)
    for n in range(70):
        weight = exp(-2 * k * t) * (2 * k * t) ** n / factorial(n)
        for j in range(n + 1):
            occ[(step * (2 * j - n)) % 5] += weight * comb(n, j) / 2 ** n
    return occ


SLOW = (5 - sqrt(5)) / 2
FAST = (5 + sqrt(5)) / 2
positions = np.arange(5)
pattern = {1: np.cos(2 * pi * positions / 5), 2: np.cos(4 * pi * positions / 5)}
K = {s: exchange_from_moves(s) for s in (1, 2)}
name = {1: "1,2", 2: "1,3"}


def occupation_formula(step, k, t):
    first, second = (SLOW, FAST) if step == 1 else (FAST, SLOW)
    return 0.2 + 0.4 * (pattern[1] * exp(-first * k * t)
                        + pattern[2] * exp(-second * k * t))


# Spectrum: numerical and symbolic, for both kinds of jump
x = sp.symbols("x")
for s in (1, 2):
    decay = np.linalg.eigvalsh(-K[s])
    assert np.allclose(decay, [0, SLOW, SLOW, FAST, FAST], atol=1e-12)
    poly = sp.Matrix(K[s].astype(int).tolist()).charpoly(x).as_expr()
    assert sp.expand(poly - x * (x**2 + 5 * x + 5) ** 2) == 0

# Patterns: weight of each pattern in the numerically found slow eigenspace
slow_weight = {}
for s in (1, 2):
    vectors = np.linalg.eigh(-K[s])[1]
    for m in (1, 2):
        unit = pattern[m] / np.linalg.norm(pattern[m])
        slow_weight[s, m] = np.sum((vectors[:, 1:3].T @ unit) ** 2)
        assert abs(slow_weight[s, m] - (1 if s == m else 0)) < 1e-12

# Relabelling p -> 2p carries one matrix into the other
relabel = np.zeros((5, 5))
for p in range(5):
    relabel[(2 * p) % 5, p] = 1
assert np.array_equal(relabel @ K[1] @ relabel.T, K[2])

# In a six-membered ring the two spectra differ
six = {s: np.abs(np.linalg.eigvalsh(-exchange_from_moves(s, 6))) for s in (1, 2)}
assert np.max(np.abs(six[1] - six[2])) > 0.5

# Folding equivalent pairs into total magnetisations of A, B, C
total = np.array([[1, 0, 0, 0, 0], [0, 1, 0, 0, 1], [0, 0, 1, 1, 0]], float)
spread = total.T / total.sum(axis=1)
K3 = {s: total @ K[s] @ spread for s in (1, 2)}
for s in (1, 2):
    assert np.allclose(total @ K[s], K3[s] @ total)
    folded = np.sort(-np.linalg.eigvals(K3[s]).real)
    assert np.allclose(folded, [0, SLOW, FAST], atol=1e-10)

# Both jumps at once, with unequal and with equal rates
k12_test, k13_test = 1.0, 0.3
mixed = np.linalg.eigvalsh(-(k12_test * K[1] + k13_test * K[2]))
expected = sorted([0] + 2 * [SLOW * k12_test + FAST * k13_test]
                  + 2 * [FAST * k12_test + SLOW * k13_test])
assert np.allclose(mixed, expected, atol=1e-12)
equal_mix = np.linalg.eigvalsh(-(K[1] + K[2]))
assert np.allclose(equal_mix, [0, 5, 5, 5, 5], atol=1e-12)

# Worked example: rough inputs
temperature = 280.0          # K
barrier = 63e3               # J/mol, for one directed jump
shift_ppm = np.array([50.0, 133.0, 130.0])   # A, B, C
carbon_MHz = 100.0


def eyring(barrier_J, T):
    return const.k * T / const.h * exp(-barrier_J / (const.R * T))


k = eyring(barrier, temperature)
times = (0.02, 0.05, 0.10)
signals = {}
for s in (1, 2):
    for t in times:
        by_hops = occupation_by_hops(s, k, t)
        assert np.allclose(by_hops, occupation_formula(s, k, t), atol=1e-11)
        signals[s, t] = 1 - 2 * by_hops
for t in times:
    assert np.allclose(signals[1, t][[0, 1, 2]], signals[2, t][[0, 2, 1]])

# Initial slopes of the B and C signals, in units of k
tiny = 1e-5 / k
slopes = {}
for s in (1, 2):
    slopes[s] = -2 * occupation_by_hops(s, k, tiny)[[1, 2]] / (k * tiny)
    wanted = [-2, 0] if s == 1 else [0, -2]
    assert np.allclose(slopes[s], wanted, atol=1e-3)

# Decay rate of each weighted sum, read from two times of the hop sums
pattern_rate = {}
for s in (1, 2):
    for m in (1, 2):
        early = pattern[m] @ signals[s, times[0]]
        late = pattern[m] @ signals[s, times[1]]
        pattern_rate[s, m] = log(early / late) / (times[1] - times[0])
        wanted = (SLOW if s == m else FAST) * k
        assert abs(pattern_rate[s, m] / wanted - 1) < 1e-8

# Line widths from the matrix that contains exchange and precession
site_hz = shift_ppm * carbon_MHz
order = np.argsort(site_hz)
widths, complex_rates = {}, {}
for s in (1, 2):
    values = np.linalg.eigvals(k * K3[s] + 2j * pi * np.diag(site_hz))
    values = values[np.argsort(values.imag)]
    complex_rates[s] = values
    widths[s] = np.zeros(3)
    widths[s][order] = -values.real / pi
    wanted = np.array([2, 2, 1] if s == 1 else [2, 1, 2]) * k / pi
    # corrections are of relative order (k / frequency separation)^2
    assert np.allclose(widths[s], wanted, rtol=1e-3)
assert np.max(np.abs(complex_rates[1] - complex_rates[2])) > 0.5 * k


def free_decay(step, rate, hz_abc, t):
    hz = np.array(hz_abc)[[0, 1, 2, 2, 1]]
    generator = rate * K[step] + 2j * pi * np.diag(hz - hz.mean())
    return np.sum(expm(generator * t) @ np.ones(5)) / 5


a_hz, b_hz, c_hz = site_hz
grid = np.linspace(0, 2e-3, 21)
rate_test = 2000.0
fid12 = np.array([free_decay(1, rate_test, (a_hz, b_hz, c_hz), t) for t in grid])
fid13 = np.array([free_decay(2, rate_test, (a_hz, b_hz, c_hz), t) for t in grid])
fid13_swapped = np.array([free_decay(2, rate_test, (a_hz, c_hz, b_hz), t)
                          for t in grid])
assert np.allclose(fid12, fid13_swapped, atol=1e-9)
assert np.max(np.abs(fid12 - fid13)) > 0.01

# Sizes of neglected effects, from rough inputs
R1_A, R1_other = 0.2, 0.1    # spin-lattice rates, 1/s
relaxation = np.diag([R1_A] + 4 * [R1_other])
start = np.array([-2.0, 0, 0, 0, 0])
relax_change = max(np.max(np.abs(expm((k * K[1] - relaxation) * t) @ start
                                 - expm(k * K[1] * t) @ start)) for t in times)
pulse = 1e-3                 # s
pulse_loss = 1 - occupation_by_hops(1, k, pulse)[0]
extra_barrier = 15e3         # J/mol
k13 = eyring(barrier + extra_barrier, temperature)
mixed_slow = np.linalg.eigvalsh(-(k * K[1] + k13 * K[2]))[1]
hydrogen_barrier = 100e3     # J/mol
k_hydrogen = eyring(hydrogen_barrier, temperature)
one_kelvin = eyring(barrier, temperature + 1) / k - 1
imaginary_cm = 200.0         # 1/cm
quantum = const.h * const.c * 100 * imaginary_cm / (const.k * temperature)
wigner = 1 + quantum**2 / 24

print(f"slow, fast decay rate / k: {SLOW:.4f}, {FAST:.4f}")
print(f"fast/slow ratio: {FAST / SLOW:.4f}")
print("pattern 1 at A, B, C:", np.round(pattern[1][:3], 4))
print("pattern 2 at A, B, C:", np.round(pattern[2][:3], 4))
for s in (1, 2):
    print(f"{name[s]} slow-space weight of patterns 1, 2: "
          f"{slow_weight[s, 1]:.3f}, {slow_weight[s, 2]:.3f}")
    print(f"{name[s]} folded matrix / k, rows A B C: {K3[s].astype(int).tolist()}")
for s in (1, 2):
    print(f"six-ring {name[s]} decay rates / k:", np.round(six[s], 3))
print(f"both shifts at equal k, decay rate / k: {equal_mix[1]:.3f}")
print(f"temperature: {temperature:.0f} K; barrier: {barrier / 1e3:.0f} kJ/mol")
print(f"shifts A, B, C: {shift_ppm} ppm; carbon frequency: {carbon_MHz:.0f} MHz")
print(f"B-C separation: {abs(b_hz - c_hz):.0f} Hz")
print(f"k per directed jump: {k:.3f} 1/s")
print(f"slow, fast relaxation rate: {SLOW * k:.3f}, {FAST * k:.3f} 1/s")
print(f"slow, fast time constant: {1e3 / (SLOW * k):.2f}, {1e3 / (FAST * k):.2f} ms")
for s in (1, 2):
    for t in times:
        a, b, c = signals[s, t][:3]
        print(f"{name[s]} signal/carbon A,B,C at {1e3 * t:.0f} ms: "
              f"{a:.4f}, {b:.4f}, {c:.4f}")
print(f"late exchange-only signal: {1 - 2 * occupation_by_hops(1, k, 1.0)[0]:.4f}")
for s in (1, 2):
    print(f"{name[s]} initial slope / k, B and C: {slopes[s][0]:.3f}, {slopes[s][1]:.3f}")
    print(f"{name[s]} decay of patterns 1, 2: {pattern_rate[s, 1]:.3f}, "
          f"{pattern_rate[s, 2]:.3f} 1/s")
    print(f"{name[s]} exchange widths A, B, C: {np.round(widths[s], 3)} Hz")
print(f"spin-lattice rates A, others: {R1_A}, {R1_other} 1/s")
print(f"largest signal change from them: {relax_change:.4f}")
print(f"fraction leaving A in {1e3 * pulse:.0f} ms pulse: {pulse_loss:.4f}")
print(f"1,3 path {extra_barrier / 1e3:.0f} kJ/mol higher, k13/k12: {k13 / k:.2e}")
print(f"its change of the slow rate: {100 * (mixed_slow / (SLOW * k) - 1):.2f} %")
print(f"hydrogen shift at {hydrogen_barrier / 1e3:.0f} kJ/mol: {k_hydrogen:.2e} 1/s")
print(f"change of k for +1 K: {100 * one_kelvin:.1f} %")
print(f"Wigner factor at {imaginary_cm:.0f}i 1/cm: {wigner:.3f}")
print("all good")
```

Printed output:

```
slow, fast decay rate / k: 1.3820, 3.6180
fast/slow ratio: 2.6180
pattern 1 at A, B, C: [ 1.     0.309 -0.809]
pattern 2 at A, B, C: [ 1.    -0.809  0.309]
1,2 slow-space weight of patterns 1, 2: 1.000, 0.000
1,2 folded matrix / k, rows A B C: [[-2, 1, 0], [2, -2, 1], [0, 1, -1]]
1,3 slow-space weight of patterns 1, 2: 0.000, 1.000
1,3 folded matrix / k, rows A B C: [[-2, 0, 1], [0, -1, 1], [2, 1, -2]]
six-ring 1,2 decay rates / k: [0. 1. 1. 3. 3. 4.]
six-ring 1,3 decay rates / k: [0. 0. 3. 3. 3. 3.]
both shifts at equal k, decay rate / k: 5.000
temperature: 280 K; barrier: 63 kJ/mol
shifts A, B, C: [ 50. 133. 130.] ppm; carbon frequency: 100 MHz
B-C separation: 300 Hz
k per directed jump: 10.314 1/s
slow, fast relaxation rate: 14.253, 37.316 1/s
slow, fast time constant: 70.16, 26.80 ms
1,2 signal/carbon A,B,C at 20 ms: -0.3809, 0.7210, 0.9695
1,2 signal/carbon A,B,C at 50 ms: 0.0839, 0.5790, 0.8791
1,2 signal/carbon A,B,C at 100 ms: 0.3885, 0.5561, 0.7497
1,3 signal/carbon A,B,C at 20 ms: -0.3809, 0.9695, 0.7210
1,3 signal/carbon A,B,C at 50 ms: 0.0839, 0.8791, 0.5790
1,3 signal/carbon A,B,C at 100 ms: 0.3885, 0.7497, 0.5561
late exchange-only signal: 0.6000
1,2 initial slope / k, B and C: -2.000, -0.000
1,2 decay of patterns 1, 2: 14.253, 37.316 1/s
1,2 exchange widths A, B, C: [6.566 6.566 3.283] Hz
1,3 initial slope / k, B and C: -0.000, -2.000
1,3 decay of patterns 1, 2: 37.316, 14.253 1/s
1,3 exchange widths A, B, C: [6.566 3.283 6.566] Hz
spin-lattice rates A, others: 0.2, 0.1 1/s
largest signal change from them: 0.0108
fraction leaving A in 1 ms pulse: 0.0203
1,3 path 15 kJ/mol higher, k13/k12: 1.59e-03
its change of the slow rate: 0.42 %
hydrogen shift at 100 kJ/mol: 1.29e-06 1/s
change of k for +1 K: 10.5 %
Wigner factor at 200i 1/cm: 1.044
all good
```
